# Delayed Feedback in an Auto-Oscillator: Linewidth Reduction and Multiple Stable Frequencies: a numerical check

```python
"""
Oscillator with delayed electrical feedback: result under test.
Phase equation: phi' = w0 - k sin(phi(t) - phi(t-T) - theta) + white noise.
C = k*T, x = Omega*T - theta, x0 = w0*T - theta, A = C*cos(x).
Locked states: x + C sin x = x0, stable if and only if A > -1.
For weak noise, phase diffusion D becomes D/(1+A)^2; full width at half maximum = D/pi in Hz.
A stable branch m covers |x0 - 2 pi m| < h(C),
h = pi - arccos(1/C) + sqrt(C^2-1) for C > 1.
The full oscillator has complex amplitude c, power relaxation rate 2G,
amplitude-phase coefficient nu and feedback rate K = k/sqrt(1+nu^2).
Simulations use the delay T as the unit of time.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

rng = np.random.default_rng(12345)
PI = np.pi


def stable_roots(C, x0, n=4000):
    """Upward crossings of x - x0 + C sin x, found by brute search."""
    x = np.linspace(x0 - C - 1, x0 + C + 1, n)
    f = x - x0 + C * np.sin(x)
    i = np.where((f[:-1] < 0) & (f[1:] >= 0))[0]
    return x[i] - f[i] * (x[i + 1] - x[i]) / (f[i + 1] - f[i])


def branch_half_range(C):
    return PI - np.arccos(1 / C) + np.sqrt(C * C - 1)


def rightmost_rate(now, delayed, n=40):
    """Largest real part, apart from the neutral phase mode, of the exponents
    of u' = now u(t) + delayed u(t-1), by Chebyshev collocation."""
    now, delayed = np.atleast_2d(now), np.atleast_2d(delayed)
    d = len(now)
    k = np.arange(n + 1)
    s = np.cos(PI * k / n)
    w = np.where((k == 0) | (k == n), 2.0, 1.0) * (-1.0) ** k
    diff = np.outer(w, 1 / w) / (s[:, None] - s[None, :] + np.eye(n + 1))
    diff -= np.diag(diff.sum(axis=1))
    M = np.kron(2 * diff, np.eye(d))
    M[:d] = 0
    M[:d, :d] = now
    M[:d, -d:] = delayed
    ev = np.linalg.eigvals(M)
    neutral = np.argmin(abs(ev))
    assert abs(ev[neutral]) < 1e-6
    return np.delete(ev, neutral).real.max()


def diffusion_from(phase):
    """Half the slope of the ensemble variance from a quarter to the full time."""
    times, values = phase
    q = len(times) // 4
    return ((values[-1].var() - values[q].var())
            / (2 * (times[-1] - times[q])))


def simulate_phase(C, x0, x, D, runs=6000, duration=120, per_delay=40):
    dt = 1 / per_delay
    shift = x - x0
    buf = np.repeat(((np.arange(per_delay) - per_delay) * dt
                     * shift)[:, None], runs, axis=1)
    phi = np.zeros(runs)
    times, values = [0.0], [phi.copy()]
    for step in range(duration * per_delay):
        j = step % per_delay
        new = (phi - dt * C * np.sin(x0 + phi - buf[j])
               + np.sqrt(2 * D * dt) * rng.standard_normal(runs))
        buf[j] = phi
        phi = new
        if (step + 1) % per_delay == 0:
            times.append((step + 1) * dt)
            values.append(phi.copy())
    return np.array(times), np.array(values)


def simulate_oscillator(C, x0, D, start_shift, duration, per_delay=100):
    """Full complex amplitude equation in the frame rotating at w0."""
    runs = len(start_shift)
    dt = 1 / per_delay
    past = (np.arange(per_delay) - per_delay) * dt
    buf = np.exp(1j * np.outer(past, start_shift))
    c = np.ones(runs, complex)
    loop = C / np.sqrt(1 + nu**2) * np.exp(-1j * (x0 + np.arctan(nu)))
    kick = np.sqrt(2 * D / (1 + nu**2) * dt)
    prev, phase = c, np.zeros(runs)
    times, values = [0.0], [phase]
    for step in range(duration * per_delay):
        j = step % per_delay
        excess = c.real**2 + c.imag**2 - 1
        new = c + dt * ((-1 + 1j * nu) * GT * excess * c + loop * buf[j])
        if D > 0:
            noise = rng.standard_normal((runs, 2))
            new += kick * noise.view(complex)[:, 0]
        buf[j] = c
        c = new
        if (step + 1) % 10 == 0:
            phase = phase + np.angle(c * prev.conj())
            prev = c
            times.append((step + 1) * dt)
            values.append(phase)
    return np.array(times), np.array(values)


def line_shape(A, D):
    """Width of the emitted line from the whole linear phase-noise spectrum.
    Returns width, pedestal share, phase variance over one delay."""
    dy, top = 0.02, 400.0
    y = (np.arange(int(top / dy)) + 0.5) * dy
    S = 2 * D / abs(1 + A * (1 - np.exp(-1j * y)) / (1j * y))**2
    S0 = 2 * D / abs(1 + A * (1 - np.exp(-1e-5j)) / 1e-5j)**2
    g = (S - S0) / y**2
    tail = 2 / PI * (2 * D - S0) / top
    t = np.linspace(0, 15, 601)
    plateau = 2 / PI * g.sum() * dy + tail
    extra = np.array([2 / PI * (g * (1 - np.cos(y * s))).sum() * dy + tail
                      for s in t])
    extra[0] = 0
    rate = S0 / 2
    short = np.exp(-rate * t) * (np.exp(-extra / 2) - np.exp(-plateau / 2))

    def power(delta):
        return (np.exp(-plateau / 2) * 2 * rate / (rate**2 + delta**2)
                + 2 * np.trapezoid(short * np.cos(delta * t), t)
                if hasattr(np, "trapezoid") else
                np.exp(-plateau / 2) * 2 * rate / (rate**2 + delta**2)
                + 2 * np.trapz(short * np.cos(delta * t), t))
    half = brentq(lambda d: power(d) - power(0) / 2, 0, 20 * rate)
    return half / PI, 1 - np.exp(-plateau / 2), S0 + extra[40]


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---- stability rule from the spectrum of the delay equation
for A in (-3.0, -1.2, -0.8, -0.3, 0.5, 2.0, 8.0):
    assert (rightmost_rate(-A, A) < 0) == (A > -1)

# ---- number of stable frequencies and existence of a narrowed one
for _ in range(400):
    C, x0 = rng.uniform(0.1, 9), rng.uniform(0, 2 * PI)
    roots = stable_roots(C, x0, 20000)
    distances = abs(x0 - 2 * PI * np.arange(-5, 7))
    expected = 1 if C <= 1 else int((distances < branch_half_range(C)).sum())
    assert len(roots) == expected
    assert np.any(np.cos(roots) > 0) == (distances.min() < PI / 2 + C)
C_always = brentq(lambda C: branch_half_range(C) - 2 * PI, 1.1, 10)
best_single = 0.0
for C in np.arange(1, 141) * 0.05:
    for x0 in np.linspace(0, PI, 33):
        r = stable_roots(C, x0)
        if len(r) == 1:
            best_single = max(best_single, (1 + C * np.cos(r[0]))**2)
bound_single = (1 + C_always)**2
assert 0.97 * bound_single < best_single <= bound_single * 1.0001

# ---- diffusion law by simulation of the nonlinear phase equation, weak noise
weak = 5e-4
sim_ratios = []
for C, x in ((2.0, 0.0), (0.5, PI), (1.0, PI / 2)):
    ratio = diffusion_from(simulate_phase(C, x + C * np.sin(x), x, weak)) / weak
    law = 1 / (1 + C * np.cos(x))**2
    sim_ratios.append((C, x, ratio, law))
    assert abs(ratio / law - 1) < 0.10   # sampling error is about 2 percent

# ---- worked example: rough typical vortex spin-torque oscillator
f0, width0, delay = 300e6, 50e3, 200e-9
nu, G = 2.0, PI * 10e6
GT, D = G * delay, PI * width0 * delay
C_strong, C_weak = 2.0, 0.5
k_strong = C_strong / delay
K_strong = k_strong / np.sqrt(1 + nu**2)


def power_ratio(C, x):
    return 1 + C / np.sqrt(1 + nu**2) * np.cos(x + np.arctan(nu)) / GT


def full_rate(C, x):
    kk, psi, p = C / np.sqrt(1 + nu**2), -x - np.arctan(nu), power_ratio(C, x)
    a, b = kk * np.cos(psi), kk * np.sin(psi)
    now = [[-2 * GT * p - a, b], [2 * nu * GT * p - b, -a]]
    return rightmost_rate(now, [[a, -b], [b, a]])


pair = stable_roots(C_strong, PI, 20000)
assert len(pair) == 2 and len(stable_roots(C_strong, 0.0)) == 1
offset = pair - PI
rates = [full_rate(C_strong, 0.0), full_rate(C_weak, PI),
         full_rate(C_strong, pair[0]), full_rate(C_strong, pair[1])]
assert max(rates) < 0 < full_rate(C_strong, PI)

# frequencies reached by the full noiseless oscillator from three histories
t, ph = simulate_oscillator(C_strong, PI, 0.0, np.array([-1.2, 1.2, 0.05]),
                            30, per_delay=1000)
reached = ph[-1] - ph[-101]
assert np.all(abs(reached[:2] - offset) < 0.01)
assert abs(abs(reached[2]) - offset[1]) < 0.01

# widths of the full noisy oscillator
start = np.zeros(3000)
sim_free = diffusion_from(simulate_oscillator(0.0, 0.0, D, start, 60))
sim_narrow = diffusion_from(simulate_oscillator(C_strong, 0.0, D, start, 60))
sim_broad = diffusion_from(simulate_oscillator(C_weak, PI, D, start, 60))
law_narrow = D / (1 + C_strong)**2 / power_ratio(C_strong, 0.0)
law_broad = D / (1 - C_weak)**2 / power_ratio(C_weak, PI)
assert abs(sim_free / D - 1) < 0.12
assert abs(sim_narrow / law_narrow - 1) < 0.14
assert sim_broad > 2 * D

# width of the emitted line from the complete linear phase noise
line_width, pedestal, variance = line_shape(C_strong, D)
assert abs(line_width / (D / (1 + C_strong)**2 / PI) - 1) < 0.03

# response to a slow change of the free frequency, by finite difference
step = 1e-4
pull = (brentq(lambda x: x + C_strong * np.sin(x) - step, -1, 1)
        - brentq(lambda x: x + C_strong * np.sin(x) + step, -1, 1)) / (2 * step)
assert abs(pull * (1 + C_strong) - 1) < 1e-5

# noise-driven changes between the two stable frequencies
hop_start = np.repeat(offset, 1000)
hop_time = 60
t, ph = simulate_oscillator(C_strong, PI, D, hop_start, hop_time)
changed = int((np.sign(ph[-1] - ph[-101]) != np.sign(hop_start)).sum())

# ---- neglected effects, with rough assumed inputs
temperature, noise_factor, out_power = 300.0, 2.0, 1e-7
loop_D = k_strong**2 * const.k * temperature * noise_factor / (4 * out_power)
cable_ppm, warming, drift = 50.0, 10.0, 20e3
loop_phase_shift = 2 * PI * f0 * delay * cable_ppm * 1e-6 * warming

to_kHz = 1 / (PI * delay) / 1e3
show("C above which several stable frequencies always exist", C_always, "", 5)
show("largest narrowing factor with one stable frequency", bound_single)
show("same, brute search on a grid", best_single)
for C, x, ratio, law in sim_ratios:
    print(f"weak noise, C={C:.1f}, x={x:.3f} rad: D ratio simulated "
          f"{ratio:.3f}, formula {law:.3f}")
show("free frequency", f0 / 1e6, "MHz")
show("free linewidth", width0 / 1e3, "kHz")
show("delay", delay * 1e9, "ns")
show("cable length at two thirds of light speed", 2 / 3 * const.c * delay, "m")
show("nu", nu)
show("G/pi", G / PI / 1e6, "MHz")
show("free D times delay", D)
show("k for C = 2", k_strong / 1e6, "1/us")
show("K for C = 2", K_strong / 1e6, "1/us")
show("loop-phase period in free frequency", 1e-6 / delay, "MHz")
show("bistable part of that period, C = 2",
     2 * (branch_half_range(C_strong) - PI) / (2 * PI * delay) / 1e6, "MHz")
show("narrowed width, phase formula", width0 / 1e3 / (1 + C_strong)**2, "kHz")
show("narrowed width, with power factor", law_narrow * to_kHz, "kHz")
show("narrowed width, full simulation", sim_narrow * to_kHz, "kHz", 3)
show("free width, full simulation", sim_free * to_kHz, "kHz", 3)
show("narrowed width, from line shape", line_width / delay / 1e3, "kHz")
show("broadened width (C = 0.5), phase formula",
     width0 / 1e3 / (1 - C_weak)**2, "kHz")
show("broadened width, with power factor", law_broad * to_kHz, "kHz")
show("broadened width, full simulation", sim_broad * to_kHz, "kHz", 3)
for name, x in zip(("lower", "upper"), pair):
    A = C_strong * np.cos(x)
    show(f"{name} stable frequency", f0 / 1e6 + (x - PI) / (2 * PI * delay)
         / 1e6, "MHz", 6)
    show(f"{name} state: A", A)
    show(f"{name} state: weak-noise formula width with power factor",
         D / (1 + A)**2 / power_ratio(C_strong, x) * to_kHz, "kHz")
show("frequency splitting", (pair[1] - pair[0]) / (2 * PI * delay) / 1e6, "MHz")
show("simulated splitting, full oscillator",
     (reached[1] - reached[0]) / (2 * PI * delay) / 1e6, "MHz")
show("slowest decay rate, narrowed state", -rates[0] / delay / 1e6, "1/us")
show("growth rate, middle state", full_rate(C_strong, PI) / delay / 1e6, "1/us")
show("runs ending in the other state", changed, f"of {len(hop_start)}")
show("length of each such run", hop_time * delay * 1e6, "us")
show("power ratio, narrowed state", power_ratio(C_strong, 0.0))
show("counter-rotating size k/(2 w0)", k_strong / (4 * PI * f0), "", 2)
show("phase variance over one delay, narrowed", variance, "rad^2", 3)
show("pedestal share of line power", 100 * pedestal, "%", 3)
print(f"loop noise inputs: {temperature:.0f} K, noise factor "
      f"{noise_factor:.0f}, output {out_power * 1e6:.1f} uW")
show("loop-noise diffusion relative to D", loop_D * delay / D, "", 2)
print(f"cable inputs: {cable_ppm:.0f} ppm/K, warming {warming:.0f} K")
show("loop phase shift from cable warming", loop_phase_shift, "rad", 3)
show("assumed slow rms drift, free", drift / 1e3, "kHz")
show("slow rms drift with feedback", drift * pull / 1e3, "kHz")
print("checks complete")
```

Output:

```
C above which several stable frequencies always exist: 4.6033
largest narrowing factor with one stable frequency: 31.4
same, brute search on a grid: 31.36
weak noise, C=2.0, x=0.000 rad: D ratio simulated 0.112, formula 0.111
weak noise, C=0.5, x=3.142 rad: D ratio simulated 3.956, formula 4.000
weak noise, C=1.0, x=1.571 rad: D ratio simulated 0.991, formula 1.000
free frequency: 300 MHz
free linewidth: 50 kHz
delay: 200 ns
cable length at two thirds of light speed: 39.97 m
nu: 2
G/pi: 10 MHz
free D times delay: 0.03142
k for C = 2: 10 1/us
K for C = 2: 4.472 1/us
loop-phase period in free frequency: 5 MHz
bistable part of that period, C = 2: 1.09 MHz
narrowed width, phase formula: 5.556 kHz
narrowed width, with power factor: 5.223 kHz
narrowed width, full simulation: 5.26 kHz
free width, full simulation: 50.5 kHz
narrowed width, from line shape: 5.556 kHz
broadened width (C = 0.5), phase formula: 200 kHz
broadened width, with power factor: 203.2 kHz
broadened width, full simulation: 173 kHz
lower stable frequency: 298.492 MHz
lower state: A: 0.638
lower state: weak-noise formula width with power factor: 20.71 kHz
upper stable frequency: 301.508 MHz
upper state: A: 0.638
upper state: weak-noise formula width with power factor: 16.33 kHz
frequency splitting: 3.017 MHz
simulated splitting, full oscillator: 3.017 MHz
slowest decay rate, narrowed state: 3.817 1/us
growth rate, middle state: 6.805 1/us
runs ending in the other state: 0 of 2000
length of each such run: 12 us
power ratio, narrowed state: 1.064
counter-rotating size k/(2 w0): 0.0027
phase variance over one delay, narrowed: 0.0209 rad^2
pedestal share of line power: 0.696 %
loop noise inputs: 300 K, noise factor 2, output 0.1 uW
loop-noise diffusion relative to D: 1.3e-05
cable inputs: 50 ppm/K, warming 10 K
loop phase shift from cable warming: 0.188 rad
assumed slow rms drift, free: 20 kHz
slow rms drift with feedback: 6.667 kHz
checks complete
```
